# Hydrogenic Bound Levels from the Frobenius Series of the Radial Equation: test program

```python
# Result under test (atomic units): H = -(1/2)Lap - Z/r, psi = (u/r) Y_lm, E = -kappa^2/2,
# rho = 2 kappa r, nu = Z/kappa, u = rho^(l+1) exp(-rho/2) f, f = sum a_k rho^k, a_0 = 1,
# a_(k+1) = (k+a) a_k/((k+1)(k+b)), a = l+1-nu, b = 2l+2.
# Non-terminating series: u ~ C rho^(-nu) exp(rho/2), C = Gamma(b)/Gamma(a).
# Termination: nu = n, E = -Z^2/(2 n^2), l = 0..n-1, degeneracy n^2. Example: Mg11+, Z = 12.
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.integrate import solve_ivp, quad
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.special import gammaincc
from scipy.constants import physical_constants as pc, alpha, m_e, m_u
from pyscf import gto

mp.mp.dps = 40
Z = 12
EV = pc['Hartree energy in eV'][0]
level = lambda n: -Z**2 / (2.0 * n**2)

def coeffs(l, nu, N):
    c = [nu / nu]
    for k in range(N):
        c.append(c[-1] * (k + l + 1 - nu) / ((k + 1) * (k + 2 * l + 2)))
    return c

def u_series(l, nu, x):
    x = mp.mpf(x)
    c = coeffs(l, mp.mpf(nu), int(3 * x) + 100)
    return x**(l + 1) * mp.exp(-x / 2) * mp.polyval(c[::-1], x)

# symbolic: indicial equation, equation for f, recurrence
rho = sp.symbols('rho', positive=True)
nus, s = sp.symbols('nu s')
F = sp.Function('F')(rho)
for l in range(4):
    op = lambda u: sp.diff(u, rho, 2) + (-sp.Rational(1, 4) + nus / rho - l * (l + 1) / rho**2) * u
    lead = sp.expand(op(rho**s) * rho**2 / rho**s).subs(rho, 0)
    assert set(sp.solve(lead, s)) == {l + 1, -l}
    pre = rho**(l + 1) * sp.exp(-rho / 2)
    red = sp.expand(op(pre * F) * rho / pre)
    tgt = rho * F.diff(rho, 2) + (2 * l + 2 - rho) * F.diff(rho) - (l + 1 - nus) * F
    assert sp.simplify(red - tgt) == 0
    A = sp.symbols('A1:6')
    trial = 1 + sum(A[i] * rho**(i + 1) for i in range(5))
    res = sp.expand(op(pre * trial) * rho / pre)
    sol = sp.solve([res.coeff(rho, k) for k in range(5)], A, dict=True)[0]
    ref = coeffs(l, nus, 5)
    assert all(sp.simplify(sol[A[i]] - ref[i + 1]) == 0 for i in range(5))

# direct integration of the radial equation in r
def integrate(l, nu, outward, rho_far):
    kap = Z / nu
    E = -kap**2 / 2
    rhs = lambda r, y: [y[1], (l * (l + 1) / r**2 - 2 * Z / r - 2 * E) * y[0]]
    r0, r1 = 1e-8 / (2 * kap), rho_far / (2 * kap)
    if outward:  # only the leading power is supplied, relative error about 1e-8
        span, y0 = (r0, r1), [1e-8**(l + 1), (l + 1) * 1e-8**(l + 1) / r0]
    else:
        span, y0 = (r1, r0), [1.0, -kap]
    out = solve_ivp(rhs, span, y0, method='DOP853', rtol=1e-11, atol=1e-60, dense_output=True)
    assert out.success
    return out.sol, kap, r0

info = {}
for l, nu in [(0, 2.5), (0, 2.99), (0, 3.01), (1, 2.3), (1, 0.6), (2, 3.7)]:
    y, kap, r0 = integrate(l, nu, True, 800.0)
    u = lambda x: float(y(x / (2 * kap))[0])
    a, b = l + 1 - nu, 2 * l + 2
    for x in (0.5, 3.0, 10.0, 50.0, 400.0):
        assert abs(u(x) / u_series(l, nu, x) - 1) < 1e-6
    m = math.floor(b - a) + 2
    K = max(0, math.floor(-a) + 1, math.ceil((b - a * (m + 1)) / (a + m - b)))
    c = coeffs(l, mp.mpf(nu), K + 300)
    assert all(1 / mp.mpf(k + 1 + m) <= c[k + 1] / c[k] <= 1 / mp.mpf(k + 1) for k in range(K, K + 300))
    for x in (100.0, 400.0):
        X = mp.mpf(x)
        f = abs(u(x)) * mp.exp(X / 2) / X**(l + 1)
        P = sum(abs(c[k]) * X**k for k in range(K))
        head = sum(X**j / mp.factorial(j) for j in range(K + m))
        low = abs(c[K]) * mp.factorial(K + m) * X**(-m) * (mp.exp(X) - head) - P
        assert 0 < low <= f <= abs(c[K]) * mp.factorial(K) * mp.exp(X) + P
    C = float(mp.gamma(b) / mp.gamma(a))
    j = np.arange(10**6)
    assert abs(np.prod((j + a) / (j + b)) * 1e6**(b - a) / C - 1) < 1e-4  # error O(1/k)
    g = lambda x: u(x) * x**nu * math.exp(-x / 2)
    C_ode = 2 * g(800.0) - g(400.0)  # removes the 1/rho term; remainder O(1/rho^2)
    assert abs(C_ode / C - 1) < 1e-3
    rf = 800.0 / (2 * kap)
    logd = y(rf)[1] / y(rf)[0]
    assert abs(logd - (kap - nu / rf)) / (2 * kap) < 5e-5  # remainder O(1/rho^2)
    info[(l, nu)] = dict(m=m, K=K, C=C, Co=C_ode, kap=kap, rf=rf, logd=logd,
                         g=math.log(abs(u(800.0))) / 400.0)
tail_rate = (1 - math.log(2)) / 2
for x in (20, 100, 400):
    assert gammaincc(x // 2 + 1, x) <= math.exp(-tail_rate * x)
assert info[(0, 2.99)]['Co'] * info[(0, 3.01)]['Co'] < 0

# second solution: r^(-l) at the origin, and a delta source for l = 0
slopes = []
for l in range(3):
    y, kap, r0 = integrate(l, 2.5, False, 60.0)
    slopes.append(r0 * y(r0)[1] / y(r0)[0])
    assert abs(slopes[-1] + l) < 1e-4

def weak_form(y, kap, r0, scale, w=4.0):
    # integral of psi (H - E) phi over space, psi = u/r, phi = exp(-w r^2)
    h = lambda r: 4 * np.pi * r * y(r)[0] / scale * math.exp(-w * r * r) * (
        -0.5 * (4 * w * w * r * r - 6 * w) - Z / r + kap**2 / 2)
    return quad(h, r0, 3.0, epsabs=1e-9, epsrel=1e-9, limit=400)[0]
y, kap, r0 = integrate(0, 2.5, False, 60.0)
delta_irr = weak_form(y, kap, r0, y(r0)[0])
assert abs(delta_irr - 2 * np.pi) < 1e-5
y, kap, r0 = integrate(0, 2.5, True, 60.0)
assert abs(weak_form(y, kap, r0, 1.0)) < 1e-5

# finite-difference spectra for each l
def fd(l, N, count, R=14.0):
    h = R / N
    r = h * np.arange(1, N)
    d = 1 / h**2 + l * (l + 1) / (2 * r**2) - Z / r
    w, v = eigh_tridiagonal(d, -0.5 / h**2 * np.ones(N - 2), select='i', select_range=(0, count - 1))
    return w, v, r
fd_levels = {}
for l in range(4):
    w1 = fd(l, 7000, 4 - l)[0]
    w2, v, r = fd(l, 14000, 4 - l)
    for nr in range(4 - l):
        n = nr + l + 1
        e = (4 * w2[nr] - w1[nr]) / 3
        fd_levels[(n, l)] = e
        assert abs(e / level(n) - 1) < 1e-6
        c = coeffs(l, float(n), nr + 1)
        assert c[nr] != 0 and c[nr + 1] == 0
        x = 2 * Z / n * r
        ua = x**(l + 1) * np.exp(-x / 2) * np.polyval(c[::-1], x)
        assert 1 - abs(ua @ v[:, nr]) / np.linalg.norm(ua) < 1e-6
        assert abs(np.sum(-Z / r * v[:, nr]**2) / (2 * w2[nr]) - 1) < 1e-3  # grid error O(h^2)

# harmonic polynomials and the Cartesian Schroedinger equation
xs = sp.symbols('x y z', real=True)
lap = lambda q: sum(sp.diff(q, t, 2) for t in xs)
mono = lambda d: [xs[0]**i * xs[1]**j * xs[2]**(d - i - j) for i in range(d + 1) for j in range(d + 1 - i)]
def harmonics(l):
    if l < 2:
        return mono(l)
    M = sp.Matrix([[sp.Poly(lap(q), *xs).coeff_monomial(t) for q in mono(l)] for t in mono(l - 2)])
    return [sum(ci * q for ci, q in zip(vec, mono(l))) for vec in M.nullspace()]
harm = {l: harmonics(l) for l in range(5)}
assert all(len(harm[l]) == 2 * l + 1 for l in harm)
pts = np.random.default_rng(1).normal(scale=0.4, size=(3, 40))
rs = sp.sqrt(sum(t**2 for t in xs))
for n in (2, 3):
    rows = []
    for l in range(n):
        x = 2 * sp.Rational(Z, n) * rs
        rad = sp.exp(-x / 2) * sum(ck * x**k for k, ck in enumerate(coeffs(l, sp.Integer(n), n - l - 1)))
        for q in harm[l]:
            psi = q * rad
            p = sp.lambdify(xs, psi)(*pts)
            hp = sp.lambdify(xs, -lap(psi) / 2 - Z / rs * psi)(*pts)
            assert np.linalg.norm(hp - level(n) * p) < 1e-9 * abs(level(n)) * np.linalg.norm(p)
            rows.append(p / np.linalg.norm(p))
    assert np.linalg.matrix_rank(np.array(rows), tol=1e-6) == n * n

# level count in a three-dimensional even-tempered Gaussian basis, l up to 4
basis = [[l, [0.02 * 1.7**i, 1.0]] for l, N in enumerate((34, 26, 22, 18, 14)) for i in range(N)]
mol = gto.M(atom='Mg 0 0 0', basis={'Mg': basis}, charge=Z - 1, spin=1, verbose=0)
eg = eigh(mol.intor('int1e_kin') + mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'), eigvals_only=True)
# window 1e-3 allows basis error and is far below the level spacing
count = {n: int(np.sum(abs(eg / level(n) - 1) < 1e-3)) for n in range(1, 5)}
assert all(count[n] == n * n for n in count)
below = int(np.sum(eg < (level(4) + level(5)) / 2))
assert below == sum(count.values())

print(f"Mg11+: Z = {Z}; 1 hartree = {EV:.6f} eV")
for n in range(1, 5):
    print(f"n={n}: kappa = {Z/n:.4f} 1/bohr, E = {level(n):.6f} hartree = {level(n)*EV:.2f} eV")
    print("  finite-difference E, l=0..n-1 (hartree): " + " ".join(f"{fd_levels[(n,l)]:.5f}" for l in range(n)))
    print(f"  states counted in Gaussian basis: {count[n]}")
print(f"basis size {mol.nao}; states below midpoint of n=4 and n=5: {below}")
dE = level(2) - level(1)
print(f"E2 - E1 = {dE:.4f} hartree = {dE*EV:.2f} eV")
print("3s a_0..a_3:", coeffs(0, sp.Integer(3), 3), " 3p a_0..a_2:", coeffs(1, sp.Integer(3), 2))
t = info[(0, 2.5)]
print(f"trial l=0, nu=2.5: kappa = {t['kap']:.4f} 1/bohr, E = {-t['kap']**2/2:.4f} hartree")
print(f"  a = {1-2.5:.2f}, b = {2*0+2}, m = {t['m']}, K = {t['K']}")
print("  a_0..a_5: " + " ".join(f"{c:.6g}" for c in coeffs(0, 2.5, 5)))
for rr in (0.5, 1.0, 2.0, 4.0, 8.0):
    print(f"  r = {rr:.1f} bohr: u(nu=2.5) = {float(u_series(0, 2.5, 2*Z/2.5*rr)):.4e},"
          f" u(3s) = {float(u_series(0, 3, 2*Z/3*rr)):.4e} (a_0=1)")
print(f"  rho=800, r = {t['rf']:.4f} bohr: u'/u = {t['logd']:.5f} 1/bohr")
print(f"  kappa - nu/r = {t['kap']-2.5/t['rf']:.5f} 1/bohr; ln|u|/(kappa r) = {t['g']:.4f}")
for (l, nu), d in info.items():
    print(f"l={l}, nu={nu}: C = Gamma(b)/Gamma(a) = {d['C']:.5f}, from integration {d['Co']:.5f}")
print(f"Poisson tail rate (1 - ln 2)/2 = {tail_rate:.4f}")
print("second solution r u'/u at origin, l=0,1,2: " + " ".join(f"{q:.5f}" for q in slopes))
print(f"delta strength for u(0)=1: {delta_irr:.6f}; 2 pi = {2*np.pi:.6f}")
print(f"(Z alpha)^2 = {(Z*alpha)**2:.5f}; m_e/(24 u, rough mass) = {m_e/(24*m_u):.1e}")
print("every check passed")
```

Output:

```
Mg11+: Z = 12; 1 hartree = 27.211386 eV
n=1: kappa = 12.0000 1/bohr, E = -72.000000 hartree = -1959.22 eV
  finite-difference E, l=0..n-1 (hartree): -72.00000
  states counted in Gaussian basis: 1
n=2: kappa = 6.0000 1/bohr, E = -18.000000 hartree = -489.80 eV
  finite-difference E, l=0..n-1 (hartree): -18.00000 -18.00000
  states counted in Gaussian basis: 4
n=3: kappa = 4.0000 1/bohr, E = -8.000000 hartree = -217.69 eV
  finite-difference E, l=0..n-1 (hartree): -8.00000 -8.00000 -8.00000
  states counted in Gaussian basis: 9
n=4: kappa = 3.0000 1/bohr, E = -4.500000 hartree = -122.45 eV
  finite-difference E, l=0..n-1 (hartree): -4.50000 -4.50000 -4.50000 -4.50000
  states counted in Gaussian basis: 16
basis size 474; states below midpoint of n=4 and n=5: 30
E2 - E1 = 54.0000 hartree = 1469.41 eV
3s a_0..a_3: [1, -1, 1/6, 0]  3p a_0..a_2: [1, -1/4, 0]
trial l=0, nu=2.5: kappa = 4.8000 1/bohr, E = -11.5200 hartree
  a = -1.50, b = 2, m = 5, K = 8
  a_0..a_5: 1 -0.75 0.0625 0.00260417 0.000195313 1.6276e-05
  r = 0.5 bohr: u(nu=2.5) = -3.0495e-01, u(3s) = -1.8045e-01 (a_0=1)
  r = 1.0 bohr: u(nu=2.5) = 6.6342e-01, u(3s) = 5.3726e-01 (a_0=1)
  r = 2.0 bohr: u(nu=2.5) = 7.0027e+00, u(3s) = 1.4850e-01 (a_0=1)
  r = 4.0 bohr: u(nu=2.5) = 1.3001e+04, u(3s) = 5.0296e-04 (a_0=1)
  r = 8.0 bohr: u(nu=2.5) = 4.3846e+11, u(3s) = 5.0224e-10 (a_0=1)
  rho=800, r = 83.3333 bohr: u'/u = 4.76987 1/bohr
  kappa - nu/r = 4.77000 1/bohr; ln|u|/(kappa r) = 0.9561
l=0, nu=2.5: C = Gamma(b)/Gamma(a) = 0.42314, from integration 0.42305
l=0, nu=2.99: C = Gamma(b)/Gamma(a) = 0.01981, from integration 0.01981
l=0, nu=3.01: C = Gamma(b)/Gamma(a) = -0.02018, from integration -0.02017
l=1, nu=2.3: C = Gamma(b)/Gamma(a) = -1.38669, from integration -1.38654
l=1, nu=0.6: C = Gamma(b)/Gamma(a) = 6.76236, from integration 6.76239
l=2, nu=3.7: C = Gamma(b)/Gamma(a) = -28.07891, from integration -28.06809
Poisson tail rate (1 - ln 2)/2 = 0.1534
second solution r u'/u at origin, l=0,1,2: 0.00000 -1.00000 -2.00000
delta strength for u(0)=1: 6.283183; 2 pi = 6.283185
(Z alpha)^2 = 0.00767; m_e/(24 u, rough mass) = 2.3e-05
every check passed
```
